# Inverse-fourth-power accumulation layer at a negative Schottky-Mott barrier: a numerical check

```python
"""Thomas-Fermi accumulation layer at a metal-semiconductor contact with a
negative Schottky-Mott barrier, undoped semiconductor in x > 0, T = 0.

Result under test:  u(x) = u0 / (1 + x/d)^4,  d = sqrt(20/A) * u0**(-1/4)
  u  = Fermi level minus conduction band edge (eV), u0 = affinity - work function
  A  = (e^2/eps) (2m)^(3/2) / (3 pi^2 hbar^3), so that u'' = A u^(3/2)
Internal units: eV and nm.  kappa = e^2/eps (eV nm), c = 2m/hbar^2 (1/(eV nm^2)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (solve_bvp, solve_ivp, quad, trapezoid,
                             cumulative_trapezoid)
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Rough typical values for a low-work-function metal on zinc oxide
work_function, affinity = 4.2, 4.4      # eV
mass_ratio, eps_r, gap = 0.28, 8.5, 3.3
metal_screening = 0.05                  # nm, rough
background_doping = 1e17                # cm^-3, rough unintentional level
room_T = 300.0                          # K

barrier = work_function - affinity
u0 = -barrier
kappa = const.e / (const.epsilon_0 * eps_r) * 1e9
c = 2 * mass_ratio * const.m_e * const.e / const.hbar**2 * 1e-18
kB = const.k / const.e
A = kappa * c**1.5 / (3 * np.pi**2)
d = np.sqrt(20 / A) * u0**-0.25
bohr = const.physical_constants["Bohr radius"][0] * 1e9 * eps_r / mass_ratio


def density(u):
    return (c * np.maximum(u, 0.0))**1.5 / (3 * np.pi**2)


def u_formula(x):
    return u0 / (1 + x / d)**4


# Density: count plane-wave states below the Fermi level in a periodic box
radius = 40.3
box = 2 * np.pi * radius / np.sqrt(c * u0)
j = np.arange(-41, 42)
j2 = j[:, None, None]**2 + j[None, :, None]**2 + j[None, None, :]**2
energies = (2 * np.pi / box)**2 * j2 / c
n_count = 2 * np.count_nonzero(energies < u0) / box**3
n0 = density(u0)
assert abs(n_count / n0 - 1) < 5e-3     # finite-box counting error

# Poisson equation as a boundary-value problem, zero field at the far end


def rhs(x, y):
    return np.vstack([y[1], kappa * density(y[0])])


def jac(x, y):
    out = np.zeros((2, 2, x.size))
    out[0, 1] = 1.0
    out[1, 0] = 1.5 * A * np.sqrt(np.maximum(y[0], 0.0))
    return out


mesh = np.geomspace(5.0, 155.0, 500) - 5.0
guess = np.vstack([u0 / (1 + mesh / 5)**3, -0.6 * u0 / (1 + mesh / 5)**4])
sol = solve_bvp(rhs, lambda a, b: np.array([a[0] - u0, b[1]]), mesh, guess,
                fun_jac=jac, tol=1e-9, max_nodes=60000)
assert sol.status == 0, sol.message
xs = np.linspace(0, 30, 61)
u_num, slope_num = sol.sol(xs)
profile_error = np.max(np.abs(u_num / u_formula(xs) - 1))
assert profile_error < 1e-3
exponent_shifted = -(xs + d) * slope_num / u_num
assert np.max(np.abs(exponent_shifted - 4)) < 5e-3
i20 = int(np.argmin(abs(xs - 20)))
exponent_plain = -xs[i20] * slope_num[i20] / u_num[i20]

# Only one initial slope gives a field-free bulk (holes of equal mass included)
slope0 = 4 * u0 / d


def shoot(factor):
    def f(x, y):
        return [y[1], kappa * (density(y[0]) - density(-y[0] - gap))]

    def zero(x, y): return y[0]
    def turn(x, y): return y[1]
    def low(x, y): return y[0] + gap + 1.0
    def high(x, y): return y[0] - 2 * u0
    low.terminal = high.terminal = True
    return solve_ivp(f, (0, 3000), [u0, -factor * slope0], rtol=1e-9,
                     atol=1e-12, events=[zero, turn, low, high])


steep, shallow = shoot(1.01), shoot(0.99)
assert len(steep.t_events[0]) == 1 and len(steep.t_events[2]) == 1
assert abs(steep.y[1, -1]) > 2 * abs(steep.y_events[0][0][1])
assert len(shallow.t_events[1]) == 1 and len(shallow.t_events[3]) == 1
x_cross, x_turn = steep.t_events[0][0], shallow.t_events[1][0]

# Sheet charge and half-charge depth from integration of the numerical density
sheet = slope0 / kappa


def charge_to(x):
    return quad(lambda s: float(density(sol.sol(s)[0])), 0, x,
                epsabs=1e-10, limit=200)[0]


sheet_num = charge_to(100.0)
assert abs(sheet_num / sheet - 1) < 1e-3
half_depth = d * (2**0.2 - 1)
half_num = brentq(lambda x: charge_to(x) - sheet_num / 2, 0.01, 5)
assert abs(half_num / half_depth - 1) < 2e-3

# Semiclassical parameter: slope of the reduced wavelength 1/k


def wavelength(x):
    return 1 / np.sqrt(c * sol.sol(x)[0])


semi_num = (wavelength(10.05) - wavelength(9.95)) / 0.1
semi_formula = 2 * (10 + d) / (7.5 * np.pi * bohr)
assert abs(semi_num / semi_formula - 1) < 3e-3
x_semiclassical = 3.75 * np.pi * bohr - d

# Fermi-Dirac electrons: field from the electron pressure, then x(u)


def thermal_profile(T, u_end):
    kT = kB * T
    u = np.linspace(u0, u_end, 1500)
    t = np.linspace(0, np.sqrt(u0 + 40 * kT), 1500)
    integrand = 2 * t**2 * kT * np.logaddexp(0, (u[:, None] - t**2) / kT)
    pressure = c**1.5 / (2 * np.pi**2) * trapezoid(integrand, t, axis=1)
    field = np.sqrt(2 * kappa * pressure)
    return cumulative_trapezoid(1 / field, -u, initial=0), u, field


x_cold, u_cold, _ = thermal_profile(4.0, 0.005)
x_cold_10meV = np.interp(-0.01, -u_cold, x_cold)
x_formula_10meV = d * ((u0 / 0.01)**0.25 - 1)
assert abs(x_cold_10meV / x_formula_10meV - 1) < 0.01   # thermal remainder
x_warm, u_warm, field_warm = thermal_profile(room_T, -0.3)
sheet_warm = field_warm[0] / kappa
x_thermal = d * ((u0 / (kB * room_T))**0.25 - 1)

# Quantum confinement: self-consistent subbands with a hard wall at x = 0


def subbands(length, step=0.1, mixing=0.015, rounds=1300):
    x = np.arange(1, int(round(length / step))) * step
    u = u_formula(x)
    hop = 1 / (c * step**2)
    off = -hop * np.ones(x.size - 1)
    for _ in range(rounds):
        E, psi = eigh_tridiagonal(2 * hop - u, off, select="i",
                                  select_range=(0, 7))
        filling = c / (2 * np.pi) * np.maximum(-E, 0)
        n = psi**2 @ filling / step
        slope = -kappa * step * np.cumsum(n[::-1])[::-1]
        change = u0 + step * np.cumsum(slope) - u
        u = u + mixing * change
    return filling.sum(), E, np.max(np.abs(change)), (n @ x) / n.sum()


sheet_q, E_q, residual_q, mean_q = subbands(30.0)
sheet_q2, _, residual_q2, _ = subbands(24.0)
assert max(residual_q, residual_q2) < 1e-4
assert abs(sheet_q2 / sheet_q - 1) < 0.02
mean_tf = quad(lambda x: x * density(u_formula(x)), 0, np.inf)[0] / sheet

# Other neglected effects
exchange = kappa / (4 * np.pi) * np.sqrt(c * u0) / np.pi
u_surface = brentq(lambda u: u + eps_r * metal_screening
                   * np.sqrt(0.8 * A) * u**1.25 - u0, 1e-6, u0)
nonparabolic = (1 + u0 / gap)**1.5
x_doping = d * ((n0 * 1e21 / background_doping)**(1 / 6) - 1)

print(f"work function, affinity: {work_function:.1f}, {affinity:.1f} eV")
print(f"ideal barrier: {barrier:.2f} eV")
print(f"mass ratio, relative permittivity: {mass_ratio}, {eps_r}")
print(f"band gap: {gap:.1f} eV")
print(f"e^2/eps: {kappa:.4f} eV nm")
print(f"2m/hbar^2: {c:.4f} 1/(eV nm^2)")
print(f"A: {A:.4f} eV^(-1/2) nm^-2")
print(f"shift d: {d:.3f} nm")
print(f"tail coefficient 400/A^2: {400 / A**2:.1f} eV nm^4")
print(f"surface density: {n0 * 1e21:.3e} cm^-3")
print(f"counted states / density formula: {n_count / n0:.5f}")
print(f"surface field: {slope0 * 10:.3f} MV/cm")
print(f"sheet density: {sheet * 1e14:.3e} cm^-2")
print(f"integrated / formula sheet density: {sheet_num / sheet:.6f}")
print(f"half-charge depth, formula and numerical: {half_depth:.3f}, {half_num:.3f} nm")
for x in (2.0, 5.0, 10.0, 20.0):
    print(f"x = {x:4.1f} nm: u formula {u_formula(x) * 1e3:.4f} meV, "
          f"numerical {sol.sol(x)[0] * 1e3:.4f} meV, "
          f"n {density(u_formula(x)) * 1e21:.2e} cm^-3")
print(f"largest relative profile error, 0-30 nm: {profile_error:.1e}")
print(f"local exponent at 20 nm in x+d: {exponent_shifted[i20]:.4f}")
print(f"local exponent at 20 nm in x: {exponent_plain:.4f}")
print(f"slope 1% too steep: u crosses zero at {x_cross:.2f} nm")
print(f"  field at that crossing: {-steep.y_events[0][0][1] * 10:.3f} MV/cm")
print(f"  field 1 eV past the valence edge: {-steep.y[1, -1] * 10:.3f} MV/cm")
print(f"slope 1% too shallow: u turns upward at {x_turn:.2f} nm")
print(f"effective Bohr radius a*: {bohr:.3f} nm")
print(f"d(1/k)/dx at x = 0: {2 * d / (7.5 * np.pi * bohr):.3f}")
print(f"d(1/k)/dx at 10 nm, formula and numerical: {semi_formula:.4f}, {semi_num:.4f}")
print(f"d(1/k)/dx reaches 1 at x = {x_semiclassical:.2f} nm")
print(f"4 K, depth where u = 10 meV: {x_cold_10meV:.3f} nm")
print(f"T = 0 formula, same depth: {x_formula_10meV:.3f} nm")
print(f"kT at 300 K: {kB * room_T * 1e3:.2f} meV")
print(f"T = 0 profile falls to this kT at x = {x_thermal:.2f} nm")
for x in (2.0, 5.0, 10.0):
    print(f"300 K, x = {x:4.1f} nm: u = {np.interp(x, x_warm, u_warm) * 1e3:.2f} meV")
print(f"300 K sheet density: {sheet_warm * 1e14:.3e} cm^-2")
print(f"temperature with kT = u(20 nm): {u_formula(20.0) / kB:.2f} K")
print(f"hard-wall quantum sheet density: {sheet_q * 1e14:.3e} cm^-2")
print(f"quantum / Thomas-Fermi sheet density: {sheet_q / sheet:.3f}")
print(f"lowest two subbands from E_F: {E_q[0] * 1e3:.2f}, {E_q[1] * 1e3:.2f} meV")
print(f"mean electron depth, quantum and Thomas-Fermi: {mean_q:.2f}, {mean_tf:.2f} nm")
print(f"local exchange potential at surface density: {-exchange * 1e3:.1f} meV")
print(f"metal screening length (rough): {metal_screening} nm")
print(f"u(0) left after potential drop in metal: {u_surface * 1e3:.1f} meV")
print(f"nonparabolic density factor at surface: {nonparabolic:.3f}")
print(f"factor on d for 10% larger mass: {1.1**-0.75:.3f}")
print(f"n falls to background {background_doping:.0e} cm^-3 at x = {x_doping:.2f} nm")
print("success")
```

It prints:

```
work function, affinity: 4.2, 4.4 eV
ideal barrier: -0.20 eV
mass ratio, relative permittivity: 0.28, 8.5
band gap: 3.3 eV
e^2/eps: 2.1288 eV nm
2m/hbar^2: 7.3491 1/(eV nm^2)
A: 1.4324 eV^(-1/2) nm^-2
shift d: 5.588 nm
tail coefficient 400/A^2: 194.9 eV nm^4
surface density: 6.018e+19 cm^-3
counted states / density formula: 0.99933
surface field: 1.432 MV/cm
sheet density: 6.726e+12 cm^-2
integrated / formula sheet density: 1.000000
half-charge depth, formula and numerical: 0.831, 0.831 nm
x =  2.0 nm: u formula 58.8177 meV, numerical 58.8177 meV, n 9.60e+18 cm^-3
x =  5.0 nm: u formula 15.5143 meV, numerical 15.5143 meV, n 1.30e+18 cm^-3
x = 10.0 nm: u formula 3.3022 meV, numerical 3.3022 meV, n 1.28e+17 cm^-3
x = 20.0 nm: u formula 0.4548 meV, numerical 0.4548 meV, n 6.53e+15 cm^-3
largest relative profile error, 0-30 nm: 2.5e-07
local exponent at 20 nm in x+d: 4.0000
local exponent at 20 nm in x: 3.1265
slope 1% too steep: u crosses zero at 4.25 nm
  field at that crossing: 0.203 MV/cm
  field 1 eV past the valence edge: 10.707 MV/cm
slope 1% too shallow: u turns upward at 3.77 nm
effective Bohr radius a*: 1.606 nm
d(1/k)/dx at x = 0: 0.295
d(1/k)/dx at 10 nm, formula and numerical: 0.8236, 0.8236
d(1/k)/dx reaches 1 at x = 13.34 nm
4 K, depth where u = 10 meV: 6.224 nm
T = 0 formula, same depth: 6.229 nm
kT at 300 K: 25.85 meV
T = 0 profile falls to this kT at x = 3.73 nm
300 K, x =  2.0 nm: u = 45.61 meV
300 K, x =  5.0 nm: u = -20.18 meV
300 K, x = 10.0 nm: u = -63.30 meV
300 K sheet density: 7.062e+12 cm^-2
temperature with kT = u(20 nm): 5.28 K
hard-wall quantum sheet density: 3.235e+12 cm^-2
quantum / Thomas-Fermi sheet density: 0.481
lowest two subbands from E_F: -27.49, -0.17 meV
mean electron depth, quantum and Thomas-Fermi: 2.89, 1.40 nm
local exchange potential at surface density: -65.4 meV
metal screening length (rough): 0.05 nm
u(0) left after potential drop in metal: 155.6 meV
nonparabolic density factor at surface: 1.092
factor on d for 10% larger mass: 0.931
n falls to background 1e+17 cm^-3 at x = 10.65 nm
success
```
